# Why Dilute Nitrogen Sharply Lowers the GaAs Gap: Level Anticrossing

## The result

Let a fraction $x$ of the anion sites of GaAs hold nitrogen, dispersed at random. Suppose each nitrogen atom supplies a localized level at energy $E_N>0$ above the host conduction edge, and that this level couples with strength $V$ to the host orbital on its own site. With the host edge as the zero of energy, the two lead to

$$E_\pm=\frac{E_N}{2}\pm\sqrt{\frac{E_N^2}{4}+V^2x},\qquad E_g(x)=E_g(0)+E_-. \tag{1}$$

The gap falls because the edge is pushed down by a level lying close above it. The coupling between them is $V\sqrt x$. The gap reduction itself follows a different law: it is linear in $x$ at first, and approaches $V\sqrt x-E_N/2$ only when the coupling greatly exceeds the level spacing.

This is an effective model. Nitrogen is smaller and more electronegative than arsenic, which motivates a short-range attractive centre, but $E_N$ and $V$ are inputs here. What can be shown is that a level so placed and so coupled produces the large reduction, and which of the other effects included in the model matter little.

Round inputs of the rough size appropriate to GaAs with nitrogen are used throughout: $E_g(0)=1.4$ eV, conduction mass $m=0.07$ electron masses, cubic lattice constant $a=5.6$ Å, $E_N=0.2$ eV and $V=2.5$ eV. Algebra is in atomic units. The valence edge is held fixed; strain, charge transfer, direct hopping between nitrogen orbitals and the other host conduction valleys are left out.

## The comparison: smooth interpolation

If the gap merely interpolated linearly between GaAs and the nitride, whose gap is taken as roughly 3 eV, then 2 percent nitrogen would change it by

$$0.02\,(3.0-1.4)\ \text{eV}=+0.032\ \text{eV}.$$

This has the wrong sign and is small. A large reduction needs something beyond linear interpolation between the two compounds.

## The host band alone

The anion sites $\mathbf R$ form an fcc lattice of $N_s$ sites. Each has 12 neighbours at vectors $\mathbf d$ of length $a/\sqrt2$. One orbital per site, on-site energy $12t$ and hopping $-t$ give Bloch states and energies

$$|\mathbf k\rangle=\frac1{\sqrt{N_s}}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}|\mathbf R\rangle,\qquad E_{\mathbf k}=t\sum_{\mathbf d}\left[1-\cos(\mathbf k\cdot\mathbf d)\right].$$

The edge is at $\mathbf k=0$, with $E_0=0$. For small $k$, $1-\cos u\approx u^2/2$. Cubic symmetry gives $\sum_{\mathbf d}d_\alpha d_\beta=\delta_{\alpha\beta}\,(12\cdot a^2/2)/3=2a^2\delta_{\alpha\beta}$, so

$$E_{\mathbf k}\approx\frac t2\cdot2a^2k^2=ta^2k^2 .$$

Equating this to $k^2/2m$ yields $t=1/(2ma^2)$, which is 1.736 eV here. The band is then $16t=27.8$ eV wide, far too wide for a real conduction band. The model represents the light-mass edge, not the high-energy states, and this limits what may be concluded from the level shift computed below.

## First contribution: the edge and the nitrogen levels

Put $n=xN_s$ nitrogen atoms on sites $\mathbf R_j$. Each adds an orbital $|j\rangle$ of bare energy $E_d$, coupled by $V$ to $|\mathbf R_j\rangle$. Since a Bloch state has amplitude of magnitude $1/\sqrt{N_s}$ on any site,

$$\langle\mathbf k|H|j\rangle=\frac{V}{\sqrt{N_s}}e^{-i\mathbf k\cdot\mathbf R_j},\qquad \langle0|H|j\rangle=\frac V{\sqrt{N_s}} .$$

A combination $\sum_jc_j|j\rangle$ thus couples to the edge state by $(V/\sqrt{N_s})\sum_jc_j$. This vanishes for every combination orthogonal to the symmetric one, $|S\rangle=n^{-1/2}\sum_j|j\rangle$, for which

$$\langle0|H|S\rangle=\frac V{\sqrt{N_s}}\cdot\frac n{\sqrt n}=V\sqrt{\frac n{N_s}}=V\sqrt x .$$

This is the origin of the square root. One atom couples to an extended state by a vanishing amount, but $n$ atoms acting in phase multiply that amount by $\sqrt n$.

If $|S\rangle$ had energy $E_N$ and nothing else took part, the eigenvalue condition would be

$$\det\begin{pmatrix}-E&V\sqrt x\\V\sqrt x&E_N-E\end{pmatrix}=0
\quad\Longrightarrow\quad E(E-E_N)=V^2x, \tag{2}$$

whose two roots are equation (1).

**Numbers at 2 percent.** Here $V^2x=6.25\times0.02=0.125$ eV² and $E_N^2/4=0.010$ eV². Then

$$E_-=0.100-\sqrt{0.135}=0.100-0.367=-0.267\ \text{eV},$$

or $-0.0098$ hartree, and the gap is 1.13 eV. Other compositions give:

| N (percent) | $V\sqrt x$ (eV) | $E_-$ (eV) | gap (eV) |
|---|---|---|---|
| 0.1 | 0.079 | −0.027 | 1.37 |
| 0.5 | 0.177 | −0.103 | 1.30 |
| 1.0 | 0.250 | −0.169 | 1.23 |
| 2.0 | 0.354 | −0.267 | 1.13 |
| 3.0 | 0.433 | −0.344 | 1.06 |

The first percent lowers the gap by 0.169 eV, the second by a further 0.098 eV and the third by 0.077 eV.

### The two limits

Write the root as $(E_N/2)\sqrt{1+x/x^*}$, with $x^*=E_N^2/(4V^2)$. For $x\ll x^*$, the expansion $\sqrt{1+u}\approx1+u/2$ gives

$$E_-\approx-\frac{E_N}{4}\frac{x}{x^*}=-\frac{V^2x}{E_N},$$

the second-order perturbation result. For $x\gg x^*$, one instead takes $V\sqrt x$ out of the root:

$$E_-\approx\frac{E_N}2-V\sqrt x-\frac{E_N^2}{8V\sqrt x}.$$

With the present inputs $x^*=0.04/25$, or 0.16 percent. The initial slope is $-0.31$ eV per percent, but it applies only well below that fraction. At 2 percent the linear law would give $-0.625$ eV, more than twice the two-level value. The first two terms of the large-$x$ law give $-0.254$ eV, already close to $-0.267$ eV. A few percent is therefore on the square-root side of the crossover, though the constant $E_N/2$ remains important: $-V\sqrt x$ alone would be $-0.354$ eV.

The linear limit was tested by diagonalizing a periodic lattice of 4096 sites with one nitrogen atom, a fraction of 0.0244 percent. The edge moved by $-0.00734$ eV. Equation (1) gives $-0.00736$ eV and the linear law $-0.00763$ eV.

### Nearness in energy as a cause

Coupling alone does not suffice. In the linear limit the shift varies as $1/E_N$, so a remote level should have little effect. With $V$ unchanged, 2.002 percent nitrogen and the dressed level raised to 3 eV, diagonalized random lattices give a mean edge shift of $-0.041$ eV. With the level at 0.2 eV they give $-0.263$ eV. The same atoms with the same coupling thus lose most of their effect when the level is moved away.

## Second contribution: all other host states

A local orbital couples to every $\mathbf k$, not just to the edge, and these couplings are not individually smaller. Their effect must be calculated. Let an eigenstate have amplitudes $a_{\mathbf k}$ on the host states and $b_j$ on the nitrogen orbitals:

$$(E-E_{\mathbf k})a_{\mathbf k}=\frac V{\sqrt{N_s}}\sum_je^{-i\mathbf k\cdot\mathbf R_j}b_j,\qquad
(E-E_d)b_i=\frac V{\sqrt{N_s}}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf R_i}a_{\mathbf k}.$$

For $E<0$ no host energy equals $E$, so the first equation can be solved for every $a_{\mathbf k}$ with $\mathbf k\ne0$. Inserting these in the second leaves

$$(E-E_d)b_i=\frac V{\sqrt{N_s}}a_0+V^2\sum_jg'(\mathbf R_i-\mathbf R_j;E)\,b_j,$$

$$g'(\mathbf R;E)=\frac1{N_s}\sum_{\mathbf k\ne0}\frac{e^{i\mathbf k\cdot\mathbf R}}{E-E_{\mathbf k}} .$$

No approximation has been made yet. Now take the symmetric state, $b_j=b/\sqrt n$, and project on it by summing over $i$ with weight $1/\sqrt n$. The last term becomes $D\,b$, with

$$D=\frac{V^2}n\sum_{i,j}g'(\mathbf R_i-\mathbf R_j;E).$$

The $n$ terms with $i=j$ contribute $V^2g'(0;E)$. For $i\ne j$ in a random arrangement, the separation is equally likely to be any nonzero lattice vector. Because $\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}=0$ for $\mathbf k\neq0$, the sum of $g'$ over all $\mathbf R$ vanishes, and its average over $\mathbf R\ne0$ is $-g'(0;E)/(N_s-1)$. There are $n(n-1)$ such ordered pairs, hence

$$\overline D=V^2g'(0;E)\left[1-\frac{n-1}{N_s-1}\right].$$

The edge-state equation, $E a_0=V\sqrt x\,b$, combined with $(E-E_d-\overline D)b=V\sqrt x\,a_0$, gives

$$E\,(E-E_d-\overline D)=V^2x. \tag{3}$$

This is equation (2) with a dressed level. The main part of the dressing is a constant, absorbed by defining

$$E_N=E_d+V^2g'(0;0).$$

In the 4096-site cell the shift is $-0.383$ eV, so a bare level at 0.583 eV is needed to put the dressed one at 0.200 eV. A much finer mesh of host states gives $-0.403$ eV; the difference is a finite-cell effect. The shift is larger than $E_N$ itself, so the bare level must not be used in equation (1). Its size depends on the high-energy host states, which the model places too high, and is not a prediction for GaAs. With the same edge mass and coupling, bringing those states down in energy would make the shift larger, since each contributes in proportion to $1/E_{\mathbf k}$.

What remains after absorbing the constant is small, and its sign can be traced. For $E<0$,

$$g'(0;E)-g'(0;0)=\frac1{N_s}\sum_{\mathbf k\ne0}\left[\frac1{E_{\mathbf k}}-\frac1{E_{\mathbf k}+|E|}\right]>0,$$

so the level rises a little as the edge descends. The bracket in $\overline D$ also removes a fraction of about $x$ of the negative shift, which raises the level too. A higher level repels less. At 2.002 percent equation (3) gives $-0.260$ eV where equation (1) gives $-0.268$ eV. The host states beyond the edge thus matter greatly for where the level sits, but, once that is fixed, they change the gap reduction in this cell by about 3 percent of its value. This figure is not converged in cell size. The lowest excited host state of the 4096-site cell lies at 0.79 eV, so the low-lying states that carry the energy dependence are missing. In the infinite-crystal limit equation (3) gives $-0.255$ eV, a change of about 5 percent.

### Is there a level at all?

For an isolated nitrogen atom in an infinite crystal, $E_N$ lies inside the host band, so the level can decay. The imaginary part of the host Green function on one site is $-\pi\rho(E)$, where $\rho$ is the density of states per site and spin. The half-width is therefore $\Gamma=\pi V^2\rho(E_N)$. With a volume $a^3/4$ per site and $dE/dk=2ta^2k$,

$$\rho=\frac{a^3}{4}\,\frac{4\pi k^2}{(2\pi)^3}\,\frac1{2ta^2k}=\frac{ak}{16\pi^2t}=\frac{\sqrt E}{16\pi^2t^{3/2}},$$

where the last step uses $k=\sqrt{E/t}/a$. Thus

$$\Gamma=\frac{V^2\sqrt{E_N}}{16\pi t^{3/2}}=0.024\ \text{eV}.$$

Counting host states on the fine mesh gives the same value to this accuracy. The half-width is about an eighth of $E_N$, so speaking of a level is justified. Since $t\propto1/m$, $\Gamma\propto m^{3/2}$ at fixed $a$, $V$ and $E_N$: the light mass keeps the level narrow. Other conduction valleys with states at $E_N$ would increase $\rho$ and broaden it.

## Third contribution: disorder

Equation (3) uses an average. In a particular arrangement, the unequal surroundings of the nitrogen atoms also mix $|S\rangle$ with the other combinations of nitrogen orbitals. As long as those combinations lie above the edge, eliminating them adds a negative term to the energy of $|S\rangle$, by the usual second-order repulsion. Disorder of this kind slightly deepens the reduction.

Six random arrangements at each composition were diagonalized in full lattice form, without equations (1) to (3). The lowest energies, in eV, are:

| N (percent) | lattice mean | equation (3) | equation (1) |
|---|---|---|---|
| 0.244 | −0.059 | −0.058 | −0.059 |
| 0.488 | −0.099 | −0.099 | −0.101 |
| 1.001 | −0.168 | −0.165 | −0.169 |
| 2.002 | −0.263 | −0.260 | −0.268 |
| 3.003 | −0.336 | −0.334 | −0.345 |

The standard deviation between arrangements is 0.002 to 0.004 eV. From 1 percent upward the lattice mean lies 2 to 3 meV below equation (3), the expected direction. With six arrangements each mean is uncertain by about 1 meV, so the sign of this difference is better fixed than its size. It lies above equation (1), so the two small corrections partly cancel. The two-level formula is wrong by at most 3 percent of the lattice shift in this table.

The same energies test the square-root law. Solving equation (2) for the coupling gives $\sqrt{E_-(E_--E_N)}$, evaluated with the diagonalized $E_-$. Its logarithmic slope against $x$ is 0.493, close to the expected 0.5.

### When dispersion fails

Equation (3) relies on contributions from near and distant pairs cancelling in the average. For $E<0$ in a large lattice, near pairs have $g'<0$. To see this, expand the inverse of $E-H_{\rm host}$ in powers of the hopping: every term is negative, and leaving out $\mathbf k=0$ adds just $1/(N_s|E|)$. If the atoms are packed together, many near pairs add up in $D$ and pull the level down.

With the same number of nitrogen atoms as in the 2.002 percent alloy gathered into one ball, the lowest state is at $-1.105$ eV instead of $-0.263$ eV. This is a state of the nitrogen-rich region, not a shifted alloy edge. A sufficiently large random crystal contains some clusters by chance, so equation (1) describes the main conduction edge and not the deepest state in the sample.

## Both branches, and what the edge becomes

Anticrossing implies that the original edge state is shared between two energies. Let its amplitude in the lower state be $c$ and that of $|S\rangle$ be $s$. The first row of the two-level problem gives $s/c=E_-/(V\sqrt x)$. Normalization and equation (2) then give

$$c^2=\frac{V^2x}{V^2x+E_-^2}=\frac{E_--E_N}{2E_--E_N}=\frac{E_N-E_-}{E_+-E_-},$$

where the last form uses $E_++E_-=E_N$. At 2 percent $E_+=0.467$ eV and $c^2=0.467/0.735=0.636$.

Full diagonalization of smaller random cells at 2.0 percent gives a share of 0.631 in the lowest state and 0.368 between 0 and 1 eV. Nearly all of the edge state is thus found in the two branches. The centre of the upper part is 0.449 eV, some 0.02 eV below the two-level value. Because a small cell has widely spaced host states, this tests the share and position of the upper branch only roughly, and not its broadening. In much larger cells the share below zero energy is about 0.65, the upper centre is near 0.46 eV, and the upper branch is spread over about 0.1 eV.

The share also determines the mass. A Bloch state of small $\mathbf k$ couples by the same $V\sqrt x$ to the combination $n^{-1/2}\sum_je^{i\mathbf k\cdot\mathbf R_j}|j\rangle$, so at two-level order $(E-E_{\mathbf k})(E-E_N)=V^2x$. Differentiating with respect to $E_{\mathbf k}$,

$$\left(\frac{dE}{dE_{\mathbf k}}-1\right)(E-E_N)+(E-E_{\mathbf k})\frac{dE}{dE_{\mathbf k}}=0
\;\Longrightarrow\;\left.\frac{dE_-}{dE_{\mathbf k}}\right|_{\mathbf k=0}=\frac{E_--E_N}{2E_--E_N}=c^2 .$$

The edge mass becomes $m/c^2$, or $0.07/0.636\approx0.11$ electron masses at 2 percent. The mechanism that lowers the gap also makes the electrons heavier. This is a two-level estimate. The other host states and disorder raise the lattice value somewhat, to about 0.12 in larger cells. It is not a prediction for the real alloy, where nitrogen pair and cluster states near the edge and the omitted valleys also affect the mass.

## Weighing the contributions

At 2 percent, repulsion between the edge and the dressed nitrogen level supplies $-0.267$ eV. In the 4096-site cell, the remaining energy dependence and concentration dependence of the dressing return about 0.008 eV, and disorder takes back about 0.003 eV. The separate sizes depend on the cell. For a large crystal they grow to about 0.013 eV and 0.007 eV, while the net correction stays near 0.005 eV. Within the model, the first contribution is the explanation and the others are corrections.

The inputs matter more than these corrections. Differentiating equation (1) gives $\partial E_-/\partial E_N=1-c^2=0.36$ and $\partial E_-/\partial V=-Vx/\sqrt{E_N^2/4+V^2x}=-0.14$. An error of 0.05 eV in the level therefore moves the edge by 0.018 eV, and one of 0.1 eV in the coupling moves it by 0.014 eV. A quantitative gap for a real alloy needs both parameters from a calculation or measurement on that material, together with the strain and valence-band shifts omitted here. The full set of computed values is in the numerical output below.

## Values computed for the example and the checks

```
host gap, rough input: 1.40 eV
nitride gap, rough input: 3.0 eV
host mass: 0.07 electron masses
lattice constant: 5.60 angstrom
dressed N level above host edge: 0.20 eV
on-site coupling V: 2.50 eV
host hopping t: 1.7356 eV
host band width in model: 27.77 eV
sites in random cell: 4096
level shift by host, this cell: -0.383 eV
level shift by host, fine mesh: -0.403 eV
bare N level in this cell: 0.583 eV
level half-width, formula: 0.0243 eV
level half-width, counted states: 0.0244 eV
one N in cell, N fraction: 0.0244 percent
one N, edge diagonalized: -0.00734 eV
one N, edge two-level: -0.00736 eV
one N, edge linear law: -0.00763 eV
random arrangements per composition: 6
N percent | edge in eV: lattice mean, spread, averaged, two-level
0.244 | -0.0593, 0.0016, -0.0582, -0.0589
0.488 | -0.0989, 0.0025, -0.0994, -0.1013
1.001 | -0.1683, 0.0035, -0.1654, -0.1694
2.002 | -0.2631, 0.0025, -0.2601, -0.2676
3.003 | -0.3360, 0.0016, -0.3340, -0.3446
exponent of coupling inferred from lattice: 0.493
remote level position: 3.0 eV
edge with remote level, 2.002 percent: -0.0410 eV
lowest state, same N in one ball: -1.105 eV
branch test, N fraction: 2.0 percent
edge-state share in lower branch, two-level: 0.636
edge-state share in lower branch, lattice: 0.631
edge-state share, 0 to 1 eV, lattice: 0.368
upper branch, two-level: 0.467 eV
upper branch centre, lattice: 0.449 eV
crossover N fraction: 0.160 percent
initial slope: -0.3125 eV per percent
N percent | V sqrt(x), edge shift, gap, all in eV
0.1 | 0.0791, -0.0275, 1.3725
0.5 | 0.1768, -0.1031, 1.2969
1.0 | 0.2500, -0.1693, 1.2307
2.0 | 0.3536, -0.2674, 1.1326
3.0 | 0.4330, -0.3444, 1.0556
2 percent, linear law shift: -0.6250 eV
2 percent, large-x law shift: -0.2536 eV
2 percent, interpolated gap change: +0.0320 eV
2 percent, two-level shift: -0.00983 hartree
```
